**Half-energy time of a proton under electronic friction**

For a proton of mass $m$ under the drag force $-\eta v$ alone, the program tests the half-energy time $t_{1/2}=m\ln2/(2\eta)$. Direct integration of Newton's equation gives 51.31 fs for $\eta=0.3$ atomic units, from both 1000 eV and 100 eV. Assertions also cover the path, the work done against the drag, and the time at which the speed has halved. For the silicon example, the scattering-angle routine is tested against the Coulomb formula, and the nuclear stopping against a published universal fit to within 6%. The estimate of the energy gained by an electron is tested against two-body kinematics. With the universal screening function, and with the mean nuclear loss treated as a continuous force, the time for a proton slowing from 1000 to 500 eV shortens from 51.3 to 46.8 fs. Trial corrections to $\eta$ of relative size $(v/v_F)^2$, with $v_F$ the Fermi speed, give 49.7 and 53.0 fs without nuclear losses.

## Check in Python

```python
# Result under test: with the drag force F = -eta*v as the only force, a proton
# loses half its kinetic energy in t_half = m*ln(2)/(2*eta), about 51 fs for
# eta = 0.3 atomic units, whatever its initial energy.
# Symbols: m proton mass, eta friction coefficient, v speed, E kinetic energy,
# M silicon mass, N silicon atoms per volume, p impact parameter,
# Sn nuclear stopping cross-section, vF Fermi speed of the valence electrons.
# Names ending in _au are in atomic units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

HARTREE = sc.physical_constants["Hartree energy"][0] / sc.e       # eV
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9              # nm
T_AU = sc.physical_constants["atomic unit of time"][0] * 1e15     # fs
m_au = sc.m_p / sc.m_e
eta_au = 0.3
E0 = 1000.0            # eV
E0_au = E0 / HARTREE


def speed(E_au):
    return np.sqrt(2 * E_au / m_au)


v0_au = speed(E0_au)
t_half = m_au * np.log(2) / (2 * eta_au) * T_AU
path_total = m_au * v0_au / eta_au * BOHR
path_half = path_total * (1 - 1 / np.sqrt(2))

# Direct integration of Newton's equation in eV, nm and fs, from SI constants.
mass = sc.m_p * 1e12 / sc.e                        # eV fs^2 / nm^2
eta_si = eta_au * sc.hbar / (BOHR * 1e-9) ** 2     # kg/s
eta = eta_si * 1e-3 / sc.e                         # eV fs / nm^2


def slow_down(E_start):
    """Return times and states at one half and one quarter of E_start."""
    def rhs(t, y):
        force = -eta * y[1]
        return [y[1], force / mass, -force * y[1]]

    def half(t, y):
        return 0.5 * mass * y[1] ** 2 / E_start - 0.5

    def quarter(t, y):
        return 0.5 * mass * y[1] ** 2 / E_start - 0.25

    start = [0.0, np.sqrt(2 * E_start / mass), 0.0]
    sol = solve_ivp(rhs, (0, 200), start, method="DOP853", rtol=1e-11,
                    atol=1e-12, max_step=2.0, events=[half, quarter])
    return (sol.t_events[0][0], sol.y_events[0][0],
            sol.t_events[1][0], sol.y_events[1][0])


t_num, y_half, t_quarter, y_quarter = slow_down(E0)
t_num_low = slow_down(100.0)[0]
assert abs(t_num / t_half - 1) < 1e-6
assert abs(t_num_low / t_half - 1) < 1e-6
assert 50.5 < t_num < 51.5
assert abs(t_quarter / (2 * t_half) - 1) < 1e-6
assert abs(y_quarter[1] * np.sqrt(mass / (2 * E0)) - 0.5) < 1e-6
assert abs(y_half[0] / path_half - 1) < 1e-6
assert abs(y_half[2] / (E0 / 2) - 1) < 1e-6
t_constant_power = m_au / (4 * eta_au) * T_AU
assert t_constant_power < t_num

# Silicon: rough lattice constant and gap, four valence electrons per atom.
lattice = 0.543        # nm
gap = 1.1              # eV
N_au = 8 / (lattice / BOHR) ** 3
n_val = 4 * N_au
r_s = (3 / (4 * np.pi * n_val)) ** (1 / 3)
vF = (3 * np.pi ** 2 * n_val) ** (1 / 3)
M_au = 28.085 * sc.atomic_mass / sc.m_e
gamma = 4 * m_au * M_au / (m_au + M_au) ** 2
Z_product = 14.0
a_screen = 0.88534 / (1 + 14 ** 0.23)


def universal_screening(x):
    return (0.18175 * np.exp(-3.1998 * x) + 0.50986 * np.exp(-0.94229 * x)
            + 0.28022 * np.exp(-0.4029 * x) + 0.028171 * np.exp(-0.20162 * x))


def no_screening(x):
    return 1.0 + 0.0 * x


nodes, weights = np.polynomial.legendre.leggauss(64)
unit_nodes, unit_weights = (nodes + 1) / 2, weights / 2
phi = unit_nodes * np.pi / 2
sin_phi, cos_phi = np.sin(phi), np.cos(phi)


def scattering_angle(p, E_cm, screening):
    """Classical centre-of-mass angle from the orbit integral."""
    d = Z_product / E_cm

    def radial(r):
        return 1 - d / r * screening(r / a_screen) - (p / r) ** 2

    r_min = brentq(radial, 1e-6 * a_screen, p + d, xtol=1e-15, rtol=1e-15)
    integrand = cos_phi / np.sqrt(radial(r_min / sin_phi))
    integral = np.sum(unit_weights * integrand) * np.pi / 2
    return np.pi - 2 * p / r_min * integral


def nuclear_stopping(E_au):
    """Integral of the energy transfer over impact parameters."""
    E_cm = E_au * M_au / (m_au + M_au)
    p_max = 25 * a_screen
    total = 0.0
    for s, w in zip(unit_nodes, unit_weights):
        p = p_max * s ** 2
        theta = scattering_angle(p, E_cm, universal_screening)
        transfer = gamma * E_au * np.sin(theta / 2) ** 2
        total += w * 2 * p_max * s * 2 * np.pi * p * transfer
    return total


def universal_fit(E_au):
    """Published fit to the stopping in the universal potential."""
    eps = a_screen * E_au * M_au / (m_au + M_au) / Z_product
    reduced = np.log(1 + 1.1383 * eps) / (
        2 * (eps + 0.01321 * eps ** 0.21226 + 0.19593 * eps ** 0.5))
    return np.pi * a_screen ** 2 * gamma * E_au * reduced / eps


E_cm0 = E0_au * M_au / (m_au + M_au)
for p in (0.05, 0.3, 1.0):
    rutherford = 2 * np.arctan(Z_product / (2 * E_cm0 * p))
    assert abs(scattering_angle(p, E_cm0, no_screening) - rutherford) < 1e-5
Sn_start = nuclear_stopping(E0_au)
Sn_end = nuclear_stopping(E0_au / 2)
assert abs(Sn_start / universal_fit(E0_au) - 1) < 0.06
assert abs(Sn_end / universal_fit(E0_au / 2) - 1) < 0.06

# Half-energy time for a general mean stopping force, by quadrature over E.
x12, w12 = np.polynomial.legendre.leggauss(12)
E_grid = E0_au * (0.75 + 0.25 * x12)
E_weight = E0_au * 0.25 * w12
v_grid = speed(E_grid)


def half_time(force):
    return np.sum(E_weight / (v_grid * force)) * T_AU


assert abs(half_time(eta_au * v_grid) / t_num - 1) < 1e-6
Sn_grid = np.array([nuclear_stopping(E) for E in E_grid])
t_with_nuclear = half_time(eta_au * v_grid + N_au * Sn_grid)
t_more = half_time(eta_au * v_grid * (1 + (v_grid / vF) ** 2))
t_less = half_time(eta_au * v_grid * (1 - (v_grid / vF) ** 2))

FORCE = HARTREE / BOHR                             # eV/nm
drag_start = eta_au * v0_au * FORCE
drag_end = eta_au * speed(E0_au / 2) * FORCE
nuc_start, nuc_end = N_au * Sn_start * FORCE, N_au * Sn_end * FORCE
transport_start = gamma * E0 / (2 * nuc_start)
transport_end = gamma * E0 / 2 / (2 * nuc_end)

# Head-on collision of the proton with an electron at the Fermi speed.
v_end = speed(E0_au / 2)
gain = 2 * v_end * (v_end + vF)
v_cm = (m_au * v_end - vF) / (m_au + 1)
gain_exact = ((2 * v_cm + vF) ** 2 - vF ** 2) / 2
assert abs(gain / gain_exact - 1) < 0.01

thermal = 1.5 * sc.k * 300 / sc.e
rest_ratio = E0 * sc.e / (sc.m_p * sc.c ** 2)

print(f"proton mass: {m_au:.2f} electron masses")
print(f"friction coefficient: {eta_au} atomic units")
print(f"friction coefficient converted: {eta:.2f} eV fs/nm^2")
print(f"atomic unit of time: {T_AU:.6f} fs")
print(f"half-energy time, formula: {t_half / T_AU:.1f} atomic units")
print(f"half-energy time, formula: {t_half:.2f} fs")
print(f"half-energy time, integrated from 1000 eV: {t_num:.2f} fs")
print(f"half-energy time, integrated from 100 eV: {t_num_low:.2f} fs")
print(f"half-speed (quarter-energy) time: {t_quarter:.2f} fs")
print(f"time if initial power stayed constant: {t_constant_power:.2f} fs")
print(f"half-energy time for eta = 0.2: {t_half * eta_au / 0.2:.1f} fs")
print(f"initial energy: {E0:.0f} eV")
print(f"initial speed: {v0_au:.4f} atomic units")
print(f"initial speed: {v0_au * BOHR / T_AU:.4f} nm/fs")
print(f"path to half energy: {y_half[0]:.2f} nm")
print(f"total path under friction alone: {path_total:.1f} nm")
print(f"work done against drag to half energy: {y_half[2]:.1f} eV")
print(f"silicon lattice constant, rough input: {lattice} nm")
print(f"valence electron radius r_s: {r_s:.2f} bohr")
print(f"Fermi speed: {vF:.3f} atomic units")
print(f"drag force at 1000 eV: {drag_start:.1f} eV/nm")
print(f"drag force at 500 eV: {drag_end:.1f} eV/nm")
print(f"nuclear stopping at 1000 eV: {nuc_start:.2f} eV/nm")
print(f"nuclear stopping at 500 eV: {nuc_end:.2f} eV/nm")
print(f"nuclear/drag ratio at 1000 eV: {100*nuc_start/drag_start:.1f} %")
print(f"nuclear/drag ratio at 500 eV: {100*nuc_end/drag_end:.1f} %")
print(f"half-energy time with nuclear loss: {t_with_nuclear:.1f} fs")
print(f"transport length from centre-of-mass angles at 1000 eV: {transport_start:.1f} nm")
print(f"transport length from centre-of-mass angles at 500 eV: {transport_end:.1f} nm")
print(f"(v/vF)^2 at 1000 eV: {(v0_au / vF) ** 2:.4f}")
print(f"time with eta*(1+(v/vF)^2): {t_more:.1f} fs")
print(f"time with eta*(1-(v/vF)^2): {t_less:.1f} fs")
print(f"head-on electron energy gain at 500 eV: {gain * HARTREE:.1f} eV")
print(f"silicon gap, rough input: {gap} eV")
print(f"thermal energy 3kT/2 at 300 K: {thermal:.4f} eV")
print(f"initial energy / proton rest energy: {rest_ratio:.2e}")
print("no test failed")
```

Running it gives:

```
proton mass: 1836.15 electron masses
friction coefficient: 0.3 atomic units
friction coefficient converted: 70.52 eV fs/nm^2
atomic unit of time: 0.024189 fs
half-energy time, formula: 2121.2 atomic units
half-energy time, formula: 51.31 fs
half-energy time, integrated from 1000 eV: 51.31 fs
half-energy time, integrated from 100 eV: 51.31 fs
half-speed (quarter-energy) time: 102.62 fs
time if initial power stayed constant: 37.01 fs
half-energy time for eta = 0.2: 77.0 fs
initial energy: 1000 eV
initial speed: 0.2001 atomic units
initial speed: 0.4377 nm/fs
path to half energy: 18.98 nm
total path under friction alone: 64.8 nm
work done against drag to half energy: 500.0 eV
silicon lattice constant, rough input: 0.543 nm
valence electron radius r_s: 2.01 bohr
Fermi speed: 0.957 atomic units
drag force at 1000 eV: 30.9 eV/nm
drag force at 500 eV: 21.8 eV/nm
nuclear stopping at 1000 eV: 2.36 eV/nm
nuclear stopping at 500 eV: 2.53 eV/nm
nuclear/drag ratio at 1000 eV: 7.6 %
nuclear/drag ratio at 500 eV: 11.6 %
half-energy time with nuclear loss: 46.8 fs
transport length from centre-of-mass angles at 1000 eV: 28.4 nm
transport length from centre-of-mass angles at 500 eV: 13.2 nm
(v/vF)^2 at 1000 eV: 0.0437
time with eta*(1+(v/vF)^2): 49.7 fs
time with eta*(1-(v/vF)^2): 53.0 fs
head-on electron energy gain at 500 eV: 8.5 eV
silicon gap, rough input: 1.1 eV
thermal energy 3kT/2 at 300 K: 0.0388 eV
initial energy / proton rest energy: 1.07e-06
no test failed
```
